# Streaming Motion and the Half-Threshold Drift Velocity in a Cold Semiconductor, part 2

A constant force $F$ along $+z$ drives electrons of mass $m$ in a cold, dilute polar crystal. An electron can emit an optical phonon of energy $E_0$ once its own energy reaches $E_0$. We seek its mean velocity $\bar v$ along the force. The algebra uses atomic units, and the band is parabolic unless stated otherwise. Define $p_0=\sqrt{2mE_0}$, $v_0=p_0/m$ and the flight time $T_0=p_0/F$. Immediate emission returns the electron to rest after a length $L=E_0/F$. This ideal cycle gives $\bar v=v_0/2$ and mean energy $E_0/3$. Assumption A5 excludes filled final states and scattering between electrons.

If phonon emission is the sole energy loss and $\bar T$ is the mean time between emissions,

$$\bar v=\frac{E_0}{F\bar T}. \tag{9}$$

For a band $E(1+aE)=p^2/2m$, with threshold momentum $p_{\rm th}$ and velocity $v_{\rm th}$,

$$\frac{\bar v}{v_{\rm th}}=\frac{E_0}{p_{\rm th}}\frac{m(1+2aE_0)}{p_{\rm th}}=\frac{1+2aE_0}{2(1+aE_0)}, \tag{10}$$

and $\bar v$ is lower than in the parabolic band by the factor $(1+aE_0)^{-1/2}$.

With $\kappa=1/\varepsilon_\infty-1/\varepsilon_s$, from the permittivities without and with the lattice response, the emission rate is

$$W(p)=2\alpha E_0\,\frac{p_0}{p}\,\operatorname{arcosh}\frac p{p_0},\qquad \alpha=\kappa\sqrt{\frac m{2E_0}}. \tag{12}$$

It follows from an integral over $c$, the cosine of the angle between the momenta $p$ before and $p'$ after emission:

$$W=\kappa E_0mp'\int_{-1}^{1}\frac{dc}{p^2+p'^2-2pp'c} =\frac{\kappa E_0m}{p}\ln\frac{p+p'}{p-p'}. \tag{13}$$

With $N$ phonons per mode, at most $2\alpha E_0T_0N$ absorptions are expected in a time $T_0$.

The relative overshoot at emission is $s=(|\mathbf p|-p_0)/p_0$. For $\alpha E_0T_0\gg1$ its mean is

$$x=\Gamma\!\left(\tfrac53\right)c_0^{-2/3},\qquad c_0=\frac{4\sqrt2}{3}\,\alpha E_0T_0. \tag{15}$$

The proof that follows is of this statement:

**Proposition 7.** With polar emission and no other scattering, to first order in $x$,

$$\bar v=\frac{v_0}{2}(1+x). \tag{17}$$

If the emission rate were the same but the landing direction isotropic, the result would be $(v_0/2)(1-x/3)$.

**Proof.** Measure momenta in units of $p_0$. In a steady state the force supplies the momentum lost in emissions, so $F\bar T$ equals the mean loss $\langle\Delta p_z\rangle$ per emission. By the energy balance, $\bar v=E_0/\langle\Delta p_z\rangle$, with $\langle\Delta p_z\rangle$ in ordinary units.

After emission at $p=1+s$, the remaining momentum obeys $p'^2=(1+s)^2-1\simeq2s$. Equation (13) shows that the cosine $c$ of the landing angle has a weight proportional to $1/(p^2+p'^2-2pp'c)$. For small $p'$ the normalized distribution is $\frac12(1+2p'c/p)$, so

$$\langle c\rangle=\frac12\int_{-1}^{1}c\left(1+\frac{2p'}pc\right)dc=\frac{2p'}{3p}.$$

The mean landing momentum along the old direction is $p'\langle c\rangle\simeq\frac23p'^2$, which averages to $4x/3$. The old direction is tilted from the force by a small angle whose square is of order $x$. The tilt changes this component at order $x^2$, and the part depending on azimuth averages to zero.

The transverse momentum squared averages to $\frac23\langle p'^2\rangle=4x/3$ at this order, and it is conserved in the next flight. At the next emission

$$p_z=\sqrt{(1+s)^2-p_\perp^2}\simeq1+s-\frac{p_\perp^2}2,\qquad\langle p_z\rangle=1+x-\frac{2x}3=1+\frac x3.$$

The mean loss is therefore $1+x/3-4x/3=1-x$ in units of $p_0$. Thus $\bar v=E_0/[p_0(1-x)]\simeq(v_0/2)(1+x)$. For isotropic landing the forward term $4x/3$ is absent, the loss is $1+x/3$, and the second result follows. $\square$

The overshoot raises the drift here because the electron keeps part of its forward momentum. Without that forward bias, a small overshoot lowers the drift.

These results were tested by following three-dimensional flights with random emission times drawn from (12) and random landing angles. At $\alpha E_0T_0=500$, the simulated and predicted $x$ were both 0.00939. The ratio $2\bar v/v_0$ was 1.009 for polar landing and 0.997 for isotropic landing, as (17) and its isotropic counterpart require. At $\alpha E_0T_0=10\,000$ the polar simulation gave $\bar v/v_0=0.5006$ and a mean energy of $0.336E_0$, close to the ideal values $1/2$ and $1/3$.

### Elastic scattering during a flight

Impurities can turn an electron without changing its energy. Let these collisions be isotropic and occur at a constant rate $\nu$.

**Proposition 8.** With immediate emission and $\nu T_0\ll1$, to first order,

$$\frac{\bar T}{T_0}=1+\left(\frac{\pi^2}{16}-\frac14\right)\nu T_0, \qquad \bar v=\frac{v_0}{2}\,\frac{T_0}{\bar T}. \tag{18}$$

**Proof.** The second relation is the energy balance (9) combined with $E_0/(FT_0)=v_0/2$. For the first, one collision per flight suffices at this order. Let it occur at time $uT_0$, when the momentum is $u$ in units of $p_0$. Afterwards the component along the force is $uc$, with $c$ uniform between $-1$ and 1. The transverse part is conserved, and threshold is reached at $p_z=\sqrt{1-u^2(1-c^2)}$. The remaining time is

$$T_0\left[\sqrt{1-u^2(1-c^2)}-uc\right],$$

compared with $T_0(1-u)$ without the collision. The term $uc$ averages to zero. A collision in the interval $du$ has probability $\nu T_0\,du$, so the relative delay is $\nu T_0(I-\frac12)$, where $\frac12=\int_0^1(1-u)du$ and

$$I=\int_0^1dc\int_0^1du\,\sqrt{1-u^2(1-c^2)}.$$

Evenness in $c$ allowed the average over $-1<c<1$ to be written over $0<c<1$. Put $c=\cos\theta$ and $u\sin\theta=\sin\phi$. The inner integral becomes

$$\frac1{\sin\theta}\int_0^\theta\cos^2\phi\,d\phi=\frac12\left(\cos\theta+\frac\theta{\sin\theta}\right).$$

With $\sin\theta\,d\theta$ as the outer measure,

$$I=\frac12\int_0^{\pi/2}(\sin\theta\cos\theta+\theta)\,d\theta=\frac12\left(\frac12+\frac{\pi^2}8\right)=\frac14+\frac{\pi^2}{16}. \tag{19}$$

Subtracting $\frac12$ gives (18). $\square$

The coefficient is 0.367. A simulation with $\alpha E_0T_0=500$ and $\nu T_0=0.05$ found a relative delay of 0.0185, against the predicted 0.0183. The reference was the run with the same emission coupling and no elastic scattering.

### The worked example

Consider a wide, lightly doped n-type GaN channel at 77 K, treated as bulk. The rough parameters are $m=0.20$ electron masses, $E_0=0.092$ eV, $\varepsilon_\infty=5.3$ and $\varepsilon_s=9.5$. The field is 0.02 MV/cm, the electron density $10^{15}$ cm$^{-3}$, and the low-field mobility set by elastic scattering is 5000 cm$^2$/Vs.

With an electron rest energy of $5.11\times10^5$ eV and $c_{\rm light}=2.998\times10^{10}$ cm/s,

$$v_0=c_{\rm light}\sqrt{\frac{2(0.092)}{0.20(5.11\times10^5)}}=4.02\times10^7\ {\rm cm/s}.$$

The ideal drift is $2.01\times10^7$ cm/s, or 201 km/s. The field corresponds to 0.002 V/nm, so $L=0.092/0.002=46$ nm. Dividing this length by the mean velocity gives $T_0=0.229$ ps.

The coupling is $\alpha=0.454$, and $\alpha E_0T_0=14.5$. Equation (15) predicts $x=0.0995$; the simulation gives 0.102. With emission alone, $2\bar v/v_0$ is 1.09, close to the first-order value $1+x=1.10$.

For isotropic elastic scattering, the balance $F=m\nu\bar v$ at low field gives a mobility $1/(m\nu)$. The stated mobility then corresponds to $1/\nu=0.569$ ps, and $\nu T_0=0.229/0.569=0.402$. Real elastic rates depend on energy and angle, so a constant rate taken from the low-field mobility is only a rough guide for electrons driven up to $E_0$. Within this model, the first-order delay is $0.367\times0.402=0.148$. Combining the two corrections as a product gives $1.09/1.148=0.95$. The full simulation gives 0.938 and a drift of $1.89\times10^7$ cm/s. In this constant-rate model the closeness to one is partly a cancellation: overshoot raises the drift by 9 percent, and elastic scattering lowers it again.

A field scan with the same constant elastic rate and all material parameters fixed gives:

| Field (MV/cm) | $2\bar v/v_0$ |
|---:|---:|
| 0.005 | 0.62 |
| 0.01 | 0.80 |
| 0.02 | 0.94 |
| 0.05 | 1.11 |

There is no flat plateau in this model. An elastic rate that depends on energy can change these values noticeably, even at the same low-field mobility. Since $T_0\propto1/F$, a lower field leaves more time for elastic collisions, while a higher field increases the overshoot. Within the sharp-threshold model, the ideal law needs

$$\nu T_0\ll1\qquad\hbox{and}\qquad(\alpha E_0T_0)^{2/3}\gg1. \tag{20}$$

Here the ratio $\alpha E_0/\nu$ is $14.5/0.402\simeq36$. Because the overshoot falls as the power $2/3$ of the coupling, even this ratio does not make both corrections very small at one field.

### Other limits of the model

**Band shape.** With a gap $E_g=3.4$ eV and the model value $a=(1-m)^2/E_g$, where $m$ is in electron masses, (10) gives 0.509 instead of 0.5. The ideal mean velocity falls to $1.99\times10^7$ cm/s, about 1 percent below the parabolic value.

**Collision broadening.** A state that emits at rate $W$ has an energy uncertainty of order $\hbar W$. At the mean overshoot this is $0.37E_0$, larger than the mean excess energy of about $2xE_0=0.20E_0$. A sharp threshold is therefore a rough description in this example, and the computed 9 percent increase should not be trusted in detail. Near threshold $\hbar W/E_0\simeq2\alpha\sqrt{2x}$, so the broadening becomes small compared with $E_0$ when a longer flight makes $x$ small. It does not become small compared with the excess energy: that ratio is about $\alpha\sqrt{2/x}$, which grows as $x$ falls. A longer flight therefore reduces the overshoot, but does not make the small overshoot correction itself more reliable.

**Level shift.** The polar coupling also lowers the electron energy below threshold, through phonons that are emitted and reabsorbed. To second order the shift is $-\alpha E_0(p_0/p)\arcsin(p/p_0)$. It equals $-\alpha E_0$ at rest and $-\frac\pi2\alpha E_0$ at threshold, a difference of about $0.26E_0$ in the example. The slope of this second-order shift diverges at threshold, so the formula fails there and $0.26E_0$ gives only the size of the effect. The shift changes the momentum needed to emit. It does not depend on the field, so a longer flight does not remove it, and it is not included in the drift values given here. The ideal law therefore also needs a small $\alpha$.

**Hot phonons.** Emitted phonons have momenta near $p_0$ along the force. A ball of radius $\sqrt{2x}\,p_0$ gives a rough scale for their spread, although many lie outside it. The volume of this ball divided by $(2\pi)^3$ estimates the number of modes per unit volume. The phonon density is $n\tau_{\rm ph}/\bar T$, where $n$ is the electron density and $\tau_{\rm ph}$ the phonon lifetime. With a rough lifetime of 1 ps, the quotient gives an occupation of 0.008. An electron at rest absorbs phonons with $|\mathbf q|=p_0$, and the ball covers a fraction of about $x/2$ of that sphere. Multiplying by $2\alpha E_0T_0$ gives some 0.012 absorptions per flight. This applies the rate at rest to the whole flight and is only a rough figure. It is small here, but it grows in proportion to density and to the phonon lifetime, which may be several picoseconds in cold, dilute GaN.

**Filled states.** Spread the electrons over a tube of length $p_0$ and cross-section $\pi(4x/3)p_0^2$. Counting two spins, the mean occupation is

$$\frac{n(2\pi)^3}{2\pi(4x/3)p_0^3}\simeq9\times10^{-4},$$

so filled final states are rare on this estimate. Scattering between electrons, which A5 also excludes, is not sized here.

**Lattice heating.** The field delivers a power $nF\bar v$ per unit volume, about $6\times10^7$ W/cm$^3$ in the example, or 6 kW/cm$^2$ for a layer 1 micrometre thick. The temperature of 77 K is that of the lattice under current. Keeping it there requires good heat removal or short pulses.

**Breakdown.** The highest energy in the main simulation at 0.02 MV/cm, which sampled 1.3 million emissions, was 0.35 eV. This does not carry over to higher fields. The rate (12) falls toward zero at large momentum, while the power drawn from the field does not, so in a strictly parabolic band an electron that climbs far enough is no longer held. The drift values above are averages over finite runs, not a strict steady state. Near 0.1 MV/cm such escape is no longer rare in this model, and the real band structure must be used. Shallow donors left neutral at 77 K are bound by less than $E_0$ and can be ionized by streaming electrons; this is not sized here. Creating an electron-hole pair costs at least the gap, 3.4 eV. For tunnelling across the gap, a one-band triangular barrier has decay constant $\sqrt{2m(E_g-Fz)}$. Twice its integral from $z=0$ to $E_g/F$ is

$$\frac{4\sqrt{2m}\,E_g^{3/2}}{3F}\simeq9.6\times10^3. \tag{21}$$

The tunnelling probability contains the exponential of minus this number and is negligible.

### Relation to real channels

The mass, phonon energy and permittivities are in the usual range for GaN. The density is low, and the mobility is optimistic for a doped bulk layer. A GaN power transistor differs more strongly: it normally works near or above room temperature, with a dense electron gas confined to a thin sheet. At 300 K the bound on thermal absorption is 0.85 per flight, which is no longer small, so the cold-lattice assumption cannot be relied on. Confinement changes the scattering rates, and a dense gas can block final states; neither effect is sized here for such a device. A poorer mobility increases $\nu T_0$ and lowers the drift. In the constant-rate model of the example, elastic scattering moves $2\bar v/v_0$ from 1.09 to 0.94 at 0.02 MV/cm. Fields under a transistor gate are usually far above 0.02 MV/cm. Since $\alpha E_0T_0\propto1/F$, it falls to about 1 at 0.3 MV/cm, where (20) fails, so this law does not give the saturation velocity of such a device. Length matters too: a gate of 50 nm holds about one ideal flight at 0.02 MV/cm, so the steady average need not describe it: the mean velocity then depends on how the electrons enter and on where in the cycle they leave.

For a cold, dilute and much longer channel, $v_0/2$ is a useful first estimate of the drift when (20) holds and $\alpha$ is small. Within the sharp-threshold model it is not an upper bound, as the polar result (17) shows. The remaining numerical values are listed in the numerical output below.

## Calculated quantities

```
INPUTS (rough GaN-like values)
effective mass: 0.2 electron masses
optical phonon energy E0: 0.092 eV
high-frequency permittivity: 5.3 (relative)
static permittivity: 9.5 (relative)
band gap: 3.4 eV
field: 0.02 MV/cm
temperature: 77 K
low-field elastic mobility: 5000 cm2/Vs
electron density: 1e+15 cm^-3
phonon lifetime: 1 ps
IDEAL STREAMING
threshold wave number: 0.6949 nm^-1
threshold velocity v0: 4.023e+07 cm/s
mean velocity v0/2: 2.011e+07 cm/s
mean velocity v0/2, converted: 201.1 km/s
flight time T0: 0.2287 ps
flight length: 46 nm
mean energy E0/3: 0.03067 eV
MONTE CARLO TESTS
strong-emission limit, v/v0: 0.5006
strong-emission limit, mean energy/E0: 0.3359
alpha*E0*T0 = 500, overshoot x: 0.00939
same, predicted x: 0.00939
same, polar landing, 2v/v0: 1.009
same, isotropic landing, 2v/v0: 0.9968
relative delay for nu*T0 = 0.05: 0.0185
predicted relative delay: 0.0183
WORKED EXAMPLE WITH CORRECTIONS
polar coupling alpha: 0.454
alpha*E0*T0: 14.5
elastic time: 0.569 ps
nu*T0: 0.402
predicted overshoot x: 0.0995
simulated overshoot x, emission only: 0.102
2v/v0, emission only: 1.09
2v/v0, with elastic scattering: 0.938
drift with both: 1.89e+07 cm/s
mean time between emissions: 0.244 ps
2v/v0 with both at 0.005 MV/cm: 0.619
2v/v0 with both at 0.01 MV/cm: 0.796
2v/v0 with both at 0.05 MV/cm: 1.11
OTHER NEGLECTED EFFECTS
nonparabolic v/v(threshold): 0.5085
nonparabolic mean velocity: 1.994e+07 cm/s
absorptions per T0 at 77 K, upper bound: 2.8e-05
absorptions per T0 at 300 K, upper bound: 0.85
hot-phonon occupation, estimate: 0.0079
hot-phonon absorptions per T0, estimate: 0.012
electron state occupation, estimate: 0.00087
broadening hbar*W/E0 at mean overshoot: 0.37
interband tunnelling exponent: 9.58e+03
highest energy in main run: 0.35 eV
phonon emissions sampled in main run: 1.34e+06
```
